# Yukawa scattering in first Born order and its Rutherford limit

A 10 keV electron that meets a fluorine atom, modelled by a screened Coulomb potential of screening length 0.0229 nm, has a first-order Born cross section at 90° of $4.17\times10^{-7}$ nm²/sr. The unscreened Rutherford value is $4.20\times10^{-7}$ nm²/sr, only 0.7% larger. Yet the Born amplitude is real, while the amplitude computed numerically from phase shifts for the same potential has a phase of 1.87 rad. At 5° the Born cross section is only 26% of Rutherford's. An implementation needs to know why the modulus can be good when the phase is wrong, and at which angles.

## Model and Born amplitude

Hartree atomic units are used in the derivation. The electron is nonrelativistic and spinless, and it scatters elastically from a fixed centre:

$$V(r)=-\frac{Z}{r}e^{-r/a},\qquad E=\frac{k^2}{2},\qquad \eta=\frac{Z}{k}.$$

Positive $\eta$ means attraction. The Schrödinger equation is $(\nabla^2+k^2)\psi=2V\psi$. The outgoing solution of $(\nabla^2+k^2)G=\delta(\mathbf R)$ is $G=-e^{ikR}/(4\pi R)$: away from the origin $RG$ obeys $(RG)''=-k^2RG$, and $\nabla^2(1/R)=-4\pi\delta$ fixes the factor. Hence

$$\psi(\mathbf r)=e^{i\mathbf k\cdot\mathbf r}-\frac{1}{2\pi}\int\frac{e^{ik|\mathbf r-\mathbf r'|}}{|\mathbf r-\mathbf r'|}V(r')\psi(\mathbf r')\,d^3r'.$$

For finite $a$ the potential is confined, so at large $r$ we may put $|\mathbf r-\mathbf r'|\approx r-\hat{\mathbf r}\cdot\mathbf r'$ in the phase and $r$ in the denominator. Then $\psi\to e^{i\mathbf k\cdot\mathbf r}+f e^{ikr}/r$. The ratio of scattered to incident flux gives $d\sigma/d\Omega=|f|^2$. First Born order replaces $\psi$ under the integral by the incident wave. With $\mathbf k'=k\hat{\mathbf r}$ and $\mathbf q=\mathbf k'-\mathbf k$,

$$f_1=-\frac1{2\pi}\int V(r)e^{-i\mathbf q\cdot\mathbf r}d^3r,\qquad q^2=2k^2(1-\cos\theta)=4k^2\sin^2\frac\theta2 .$$

The angular integral is $2\pi\int_{-1}^{1}e^{-iqru}du=4\pi\sin(qr)/(qr)$. The two minus signs cancel, and

$$f_1=\frac{2Z}{q}\int_0^\infty e^{-r/a}\sin(qr)\,dr
=\frac{2Z}{q}\,\mathrm{Im}\,\frac{1}{1/a-iq}
=\frac{2Z}{q^2+1/a^2}.$$

## The limit at fixed angle

For $q>0$, letting $a\to\infty$ gives $f_1\to 2Z/q^2$. Since $q^2=4k^2\sin^2(\theta/2)$ and $k^2=2E$,

$$\frac{d\sigma}{d\Omega}\to\left[\frac{Z}{2k^2\sin^2(\theta/2)}\right]^2
=\left[\frac{Z}{4E\sin^2(\theta/2)}\right]^2 .$$

The integral must be done before the limit, because $\int_0^\infty\sin(qr)\,dr$ does not converge by itself. The ratio of Born to Rutherford cross sections is

$$R=\left[1+\frac1{(qa)^2}\right]^{-2}=1-\frac{2}{(qa)^2}+\dots$$

Thus $qa$, not $ka$ alone, decides whether screening matters in first order. A 1% reduction, $R=0.99$, needs $qa=14.09$.

The limit is not uniform in angle. If $qa$ is held fixed while $a$ grows, $R$ does not change. At $\theta=0$, $f_1=2Za^2$ grows without bound. For the total cross section put $t=q^2$; then $dt=2k^2\sin\theta\,d\theta$ and $d\Omega=\pi\,dt/k^2$ after the azimuthal integration:

$$\sigma=\frac{4\pi Z^2}{k^2}\int_0^{4k^2}\frac{dt}{(t+a^{-2})^2}
=4\pi\eta^2a^2\left[1-\frac1{1+4k^2a^2}\right].$$

It diverges as $4\pi\eta^2a^2$. In the example, multiplying $a$ by 10 at fixed energy raises $R$ at 5° from 0.262 to 0.981 and $\sigma$ from $7.26\times10^{-4}$ to $7.27\times10^{-2}$ nm².

## The exact Coulomb cross section

The limit just found is a first-order expression. To see that it is also the exact quantum result for $V=-Z/r$, write $\psi=e^{ikz}g(\xi)$ with $\xi=r-z$. The derivatives needed are

$$\nabla^2\xi=\frac2r,\qquad |\nabla\xi|^2=2-\frac{2z}{r}=\frac{2\xi}{r},\qquad \partial_z\xi=\frac zr-1=-\frac\xi r .$$

Inserting them in $(\nabla^2+k^2+2\eta k/r)\psi=0$, where the $k^2$ terms cancel, and multiplying by $r/2$ gives

$$\xi g''+(1-ik\xi)g'+\eta k g=0 .$$

With $s=ik\xi$ this becomes $s g_{ss}+(1-s)g_s-i\eta g=0$. Its solution regular at $s=0$ is the Kummer series, with $\alpha=i\eta$:

$$g=\sum_{n=0}^\infty\frac{(\alpha)_n}{(n!)^2}s^n
=\frac1{2\pi i}\oint e^{st}\,t^{\alpha-1}(t-1)^{-\alpha}dt .$$

Here $(\alpha)_n=\alpha(\alpha+1)\cdots(\alpha+n-1)$. The contour runs counterclockwise around the segment from 0 to 1. The integral is correct because, on a large circle, $t^{\alpha-1}(t-1)^{-\alpha}=\sum_n(\alpha)_n t^{-n-1}/n!$, and the residue with $e^{st}$ reproduces the series.

Let $X=k\xi>0$, so $s=iX$. The factor $e^{iXt}$ decays for $t\to+i\infty$, so the contour can be opened upward into two loops, one around $t=0$ and one around $t=1$. The cuts then run upward, and the arguments of $t$ and $t-1$ lie between $-3\pi/2$ and $\pi/2$. For large $X$ each loop is dominated by its branch point and reduces to Hankel's representation $1/\Gamma(w)=(2\pi i)^{-1}\int e^u u^{-w}du$.

- Near $t=0$, set $u=st$. There $\arg(t-1)=-\pi$, so $(t-1)^{-\alpha}=e^{i\pi\alpha}=e^{-\pi\eta}$. The loop gives $e^{-\pi\eta}s^{-i\eta}/\Gamma(1-i\eta)=e^{-\pi\eta/2}X^{-i\eta}/\Gamma(1-i\eta)$.
- Near $t=1$, set $t=1+u/s$. The loop gives $e^{s}s^{i\eta-1}/\Gamma(i\eta)=-ie^{-\pi\eta/2}e^{iX}X^{i\eta-1}/\Gamma(i\eta)$.

Corrections to each term are smaller by a factor of order $1/X$. For the first term the correction is still $|\eta|$ times as large as the second term. After multiplication by $e^{ikz}$, however, it keeps the phase of the incident wave instead of that of an outgoing spherical wave, so it belongs to the incident beam and not to the scattering amplitude. Multiply by $e^{ikz}$ and divide by the constant $e^{-\pi\eta/2}/\Gamma(1-i\eta)$. Because $\Gamma(i\eta)=\Gamma(1+i\eta)/(i\eta)$,

$$\psi\propto e^{i(kz-\eta\ln X)}+\eta\,\frac{\Gamma(1-i\eta)}{\Gamma(1+i\eta)}\,\frac{e^{i(kr+\eta\ln X)}}{X}.$$

At fixed $\theta>0$, $X=kr(1-\cos\theta)=2kr\sin^2(\theta/2)$. The gradients of the logarithmic phases vanish as $1/r$, so the flux ratio is still the squared modulus of the coefficient of $1/r$. The two gamma functions are complex conjugates and their ratio has modulus one. Therefore

$$|f_C|=\frac{|\eta|}{2k\sin^2(\theta/2)}=\frac{|Z|}{4E\sin^2(\theta/2)} .$$

This holds for any real $\eta$, and it is the modulus reached by $f_1$. The phases differ: $f_C$ contains $2\eta\ln\sin(\theta/2)$ and the phase of the gamma ratio, which $f_1$ lacks.

## What first order omits at finite screening length

**Phase.** In partial waves $f=k^{-1}\sum_l(2l+1)e^{i\delta_l}\sin\delta_l P_l(\cos\theta)$. Two facts, $\mathrm{Im}(e^{i\delta}\sin\delta)=\sin^2\delta$ and the addition theorem for $P_l$, give the unitarity relation

$$\mathrm{Im}f(\mathbf k',\mathbf k)=\frac{k}{4\pi}\int f^*(\mathbf n,\mathbf k')f(\mathbf n,\mathbf k)\,d\Omega_n .$$

Insert $f_1$ on the right to obtain the second-order imaginary part. For large $qa$ the integrand has two peaks, at $\mathbf n$ near the incident and near the final direction. At each peak one factor is close to $f_1(\theta)$. The other, integrated up to a momentum transfer of order $q$, gives

$$\frac{k}{4\pi}\,\frac{\pi}{k^2}\int_0^{q^2}\frac{2Z\,dt}{t+a^{-2}}=\frac{\eta}{2}\ln(1+q^2a^2)\approx\eta\ln(qa).$$

The two peaks together give $\mathrm{Im}f_2/f_1\approx2\eta\ln(qa)$. This argument fixes the coefficient of the logarithm, not the constant beside it. At 90° in the example the formula gives 1.865 rad, against 1.873 rad from the phase shifts. With $\eta$ reduced tenfold, halving $a$ at fixed $k$ lowers the phase by $2\eta\ln2$ within 3%.

The second-order term is therefore not small beside the first, and it grows with $a$. But $f_1$ is real, so the cross section to third order in $V$ is $f_1^2+2f_1\mathrm{Re}f_2$, without $\mathrm{Im}f_2$. For a small phase, this is why a good modulus and a bad phase can coexist. At 1.87 rad it is not enough: the fourth-order term $(\mathrm{Im}f_2)^2$ exceeds $f_1^2$, and other terms must cancel most of it. They do so if the logarithm enters as a phase factor, $f\approx f_1e^{i\varphi}$ with $\varphi=2\eta\ln(qa)$, because then $2f_1\mathrm{Re}f_3=-\varphi^2f_1^2$. The exact Coulomb amplitude has this form, the first-order modulus times a phase factor. For the Yukawa potential the form is not derived here, but the phase shifts support it: at 90° they give a cross section only 5.2% above Born.

**Modulus.** For $r\ll a$, $V\approx-Z/r+Z/a$. A particle deflected strongly near the nucleus thus behaves as if its energy were $E'=E-Z/a$. Treat this inner motion classically and neglect the bending outside it. Angular momentum conservation gives $kb=k'b'$, so an area element of impact parameters obeys $b\,db=(E'/E)\,b'db'$. Hence

$$\frac{d\sigma}{d\Omega}\approx\frac{E'}{E}\left[\frac{Z}{4E'\sin^2(\theta/2)}\right]^2
=\frac{E}{E'}\left(\frac{d\sigma}{d\Omega}\right)_{\rm Ruth}.$$

To leading order the factor is $1+Z/(aE)=1+2\eta/(ka)$. The correction $2\eta/(ka)$ changes sign with the potential and falls as $1/a$, more slowly than the Born screening correction. For $\eta$ reduced tenfold, half the difference between attractive and repulsive cross sections, relative to Born, agrees with $2\eta/(ka)$ within 5% at 90° and 150°.

## Fluorine at 10 keV

The screening length is taken from an unrestricted Hartree–Fock (UHF) density in the cc-pVTZ basis, averaged over directions. For a density $\rho$ the Born amplitude is $2[Z-F(q)]/q^2$, with $F=\int\rho\,\sin(qr)/(qr)\,d^3r$, since the Fourier transform of $1/r$ is $4\pi/q^2$. At small $q$, $F\approx Z-q^2\langle\sum r^2\rangle/6$, and the forward amplitude is $\langle\sum r^2\rangle/3$. Equating this to the Yukawa value $2Za^2$ gives

$$a=\sqrt{\frac{\langle\sum r^2\rangle}{6Z}}=\sqrt{\frac{0.02836\ \text{nm}^2}{54}}=0.0229\ \text{nm}.$$

With $k=512.3$ nm⁻¹, $ka=11.74$ and $\eta=0.332$. At 90°, $\sin^2(\theta/2)=1/2$, so the Rutherford amplitude is $\eta/k=6.48\times10^{-4}$ nm and its square is $4.20\times10^{-7}$ nm²/sr. With $qa=16.60$, $R=(1+1/16.60^2)^{-2}=0.993$, which gives the Born value quoted at the start. Screening lowers the first-order result by more than 1% below 73.7°, and $qa=1$ falls at 4.9°.

The factors below measure separate changes. The column "Phase shifts/Born" compares the phase-shift solution with first Born order for the same Yukawa potential. The column "UHF/Yukawa" compares the UHF atom with the Yukawa potential, both in first order.

| Angle | Born/Rutherford | Phase shifts/Born | UHF/Yukawa |
|---|---:|---:|---:|
| 5° | 0.262 | 0.943 | 1.051 |
| 30° | 0.948 | 1.011 | 0.887 |
| 90° | 0.993 | 1.052 | 0.993 |
| 150° | 0.996 | 1.057 | 0.999 |

At 90° the phase-shift result lies 4.4% above Rutherford, while first-order screening puts it 0.7% below. For this potential and angle, plain Rutherford is thus closer than the screened Born formula. The estimate $2\eta/(ka)=0.057$ is close to the upward shifts of 5.2% at 90° and 5.7% at 150°, but not to the 1.1% at 30°, where it should not be used. Halving $a$ at fixed energy raises the excess over Rutherford at 90° from 4.4% to 6.5%, not to twice its value. Part of the difference comes from the Born screening term, which has the opposite sign and grows about fourfold.

At 30° the largest of the tabulated corrections to the Yukawa–Born value is the shape of the screening: the UHF form factor lowers the cross section by 11%. UHF leaves out electron correlation, and a free atom leaves out bonding. Dirac plane waves at the same kinetic energy, again in first order, change the unscreened cross section by at most 2% at the four angles; this is the relativity and spin factor in the output. With Yukawa screening the change at 5° is about 3%, because the term $1/a^2$ in the denominator does not grow with the wave number.

## Use in a layer calculation

To sample single-scattering angles, let $x=\sin^2(\theta/2)$ and $A=1/(4k^2a^2)$. Then $d\Omega=4\pi\,dx$ and the Born distribution is proportional to $(x+A)^{-2}$. Integrating from 0 to $x$ and dividing by the integral to 1 gives the cumulative probability $u$, which can be inverted:

$$u=\frac{x(1+A)}{x+A},\qquad x=\frac{uA}{1+A-u}.$$

A uniform random $u$ between 0 and 1 thus yields $\theta=2\arcsin\sqrt x$. As $a\to\infty$ at fixed $u<1$, $x\to0$: the sampled distribution collapses into the forward direction, although the cross section at each fixed angle has a limit. A Rutherford sampler therefore needs a lower angular cutoff.

For scattering beyond 90°, the Rutherford integral is

$$4\pi\left(\frac{Z}{4E}\right)^2\int_{1/2}^{1}\frac{dx}{x^2}
=\pi\left(\frac{Z}{2E}\right)^2=\pi\left(\frac{\eta}{k}\right)^2
=1.32\times10^{-6}\ \text{nm}^2 .$$

The screened Born value is $1.31\times10^{-6}$ nm². Take a 5 nm layer with 60 fluorine atoms per nm³, a rough density for a fluoride, and count fluorine alone. In first Born order the elastic mean free path is $1/(60\times7.26\times10^{-4})=23$ nm, the mean number of deflections is $5/23=0.22$, and the single-event backscattering probability is $60\times5\times1.31\times10^{-6}=3.9\times10^{-4}$.

Electrons of 10 keV can be used for electron-beam evaporation, but a 5 nm layer is far thinner than an evaporation source. In such a source the single-scattering assumption fails: at the same density, 230 nm already gives ten deflections on average, so the backscattering probability above cannot be scaled to bulk. The metal atoms of the fluoride add scattering that is not counted here. Inelastic events add a rough 11% at moderate angles, where $qa$ is well above 1 but $\theta$ does not exceed about 45°. There the atomic electrons act as independent targets, and $Z$ unit charges contribute $Z$ against $Z^2$ from the nucleus. This share does not apply to the backscattering above, because one collision with a free electron at rest cannot deflect an electron beyond 90°. Recoil is minor for the electron, which gives a free fluorine nucleus at most about 1.2 eV.

The calculation should not be carried over to sputtering ions. For a 1 keV fluorine ion on fluorine, with bare nuclear charges, $|\eta|=Z^2/v\approx1760$, where $v$ is the ion speed in atomic units. The expansion in $\eta$ then gives no control over the finite-$a$ corrections. The exact Coulomb formula has no upper limit on $\eta$, but it was derived for an unscreened potential and a fixed centre, whereas here the potential is screened and the target, of equal mass, recoils. The remaining values for the electron example are in the numerical output below.

## Computed values

```
electron energy                    10000 eV
nuclear charge Z                   9
UHF/cc-pVTZ energy of F            -99.4055 hartree
sum of <r^2> over electrons        0.02836 nm^2
screening length a                 0.02292 nm
wave number k                      512.32 nm^-1
eta = Z/k in atomic units          0.3320
k a                                11.740
angle where q a = 1                4.88 deg
1% screening effect: q a           14.09
1% screening effect: angle         73.7 deg
angle 5 deg: q a = 1.024
  Born Yukawa                      7.5997e-03 nm^2/sr
  Rutherford                       2.8997e-02 nm^2/sr
  Born / Rutherford                0.26209
  all orders / Born (Yukawa)       0.9431
  UHF atom / Yukawa (both Born)    1.0508
  relativity and spin factor       1.0194
angle 30 deg: q a = 6.077
  Born Yukawa                      2.2176e-05 nm^2/sr
  Rutherford                       2.3393e-05 nm^2/sr
  Born / Rutherford                0.94797
  all orders / Born (Yukawa)       1.0107
  UHF atom / Yukawa (both Born)    0.8871
  relativity and spin factor       1.0169
angle 90 deg: q a = 16.603
  Born Yukawa                      4.1685e-07 nm^2/sr
  Rutherford                       4.1988e-07 nm^2/sr
  Born / Rutherford                0.99278
  all orders / Born (Yukawa)       1.0516
  UHF atom / Yukawa (both Born)    0.9933
  relativity and spin factor       1.0001
angle 150 deg: q a = 22.680
  Born Yukawa                      1.2012e-07 nm^2/sr
  Rutherford                       1.2059e-07 nm^2/sr
  Born / Rutherford                0.99612
  all orders / Born (Yukawa)       1.0567
  UHF atom / Yukawa (both Born)    0.9991
  relativity and spin factor       0.9833
a x 1: ratio at 5 deg 0.26209, total 7.259e-04 nm^2
a x 10: ratio at 5 deg 0.98120, total 7.272e-02 nm^2
a x 100: ratio at 5 deg 0.99981, total 7.272e+00 nm^2
estimated excess 2 eta/(k a)       0.0566
all orders/Rutherford - 1, 90 deg  0.0441
same with a halved                 0.0649
phase of f at 90 deg, all orders   1.873 rad
2 eta ln(q a) at 90 deg            1.865 rad
backward total, Born Yukawa        1.3120e-06 nm^2
backward total, Rutherford         1.3191e-06 nm^2
F density (rough), layer           60 nm^-3, 5 nm
elastic mean free path, F only     23.0 nm
mean number of deflections         0.218
single backscattering probability  3.94e-04
largest recoil energy of F         1.15 eV
rough inelastic share 1/Z          0.11
F ion on F at 1000 eV: |eta|      1758
```
